Fermi-level dependence of the binding of a defect complex

Premises and conventions

I consider two point defects A and B in a crystal and the complex AB, which holds exactly the atoms added and removed by A and B together. The reaction is A + B ⇌ AB. My premises are:

(a) The defects are dilute: they do not interact unless they form AB, and I set the probability that a given site is empty to 1.
(b) Every charge state exchanges electrons with one reservoir at Fermi level EF and temperature T.
(c) The association reaction is in equilibrium. The total amounts of A and B need not be in equilibrium with any outside source of atoms.
(d) Each defect has a finite number of charge states, the neutral one among them. Their energies and degeneracies do not depend on EF or T.

I measure EF and all levels from the valence band edge Ev. The charge q is in units of the elementary charge, so q = +1 means one electron removed. A positive binding energy means that AB lies below its separated parts. Square brackets are concentrations, and [A]tot is the concentration of unpaired A summed over its charge states. It does not include the A inside AB. The same holds for B.

Step 1. Concentration of one charge state

Let E_X(q) be the energy of the crystal with defect X in charge state q, relative to the perfect crystal, with one common reference for the atoms and with electron energies counted from Ev. Charging X to q sends q electrons to the reservoir, which costs q·EF. I therefore define

E_X(q; EF) = E_X(q) + q·EF.   (1)

Let μ_X be the chemical potential of X, N_X the density of positions and orientations open to it, and g_X(q) its internal degeneracy. The Gibbs weight of a site holding X in state q, relative to an empty site, is g_X(q) exp{[μ_X − E_X(q; EF)]/kT}. With premise (a) this weight is also the occupation probability, so

[X^q] = N_X g_X(q) exp{[μ_X − E_X(q; EF)]/kT}.   (2)

Step 2. Sum over charge states

I factor the neutral term out of the sum over q:

[X]tot = [X⁰] Z_X,
Z_X = Σ_q w_X(q) exp{−[E_X(q; EF) − E_X(0)]/kT},  w_X(q) = g_X(q)/g_X(0).   (3)

The neutral state contributes 1 to Z_X. For q ≠ 0, I define the level ε_X(q/0) as the value of EF at which charge states q and 0 have equal energy. From (1), ε_X(q/0) = [E_X(0) − E_X(q)]/q, and hence

E_X(q; EF) − E_X(0) = q·[EF − ε_X(q/0)].   (4)

For a donor level this reads E_X(+; EF) − E_X(0) = EF − ε_X(+/0). For an acceptor level, whose symbol I write as ε_X(0/−), it reads E_X(−; EF) − E_X(0) = ε_X(0/−) − EF.

Step 3. Mass action for the totals

Premise (c) means μ_AB = μ_A + μ_B. When I form the ratio of neutral concentrations from (2), the chemical potentials cancel:

K0 = [AB⁰]/([A⁰][B⁰]) = v0 exp(Eb0/kT),
Eb0 = E_A(0) + E_B(0) − E_AB(0),
v0 = N_AB g_AB(0)/[N_A N_B g_A(0) g_B(0)].   (5)

No charge appears in (5), so K0 does not depend on EF. Inserting [X]tot = [X⁰] Z_X for all three species gives

Ktot = [AB]tot/([A]tot [B]tot) = K0 Z_AB/(Z_A Z_B).   (6)

The whole dependence on EF sits in the three partition sums. Charge states of AB raise the total binding constant, and charge states of the free partners lower it.

Step 4. Effective binding energy and its slope

I define the effective binding energy by Ktot = v0 exp(Eeff/kT). Then (5) and (6) give

Eeff = Eb0 + kT (ln Z_AB − ln Z_A − ln Z_B).   (7)

To get the slope I differentiate one partition sum. By (1), each term of Z_X brings down a factor −q/kT, so

−kT d(ln Z_X)/dEF = Σ_q q [X^q]/[X]tot = ⟨q_X⟩,

which is the mean charge of X. Therefore, at any T within the premises,

dEeff/dEF = ⟨q_A⟩ + ⟨q_B⟩ − ⟨q_AB⟩.   (8)

Step 5. Low-temperature limit

Let m_X be the smallest value of E_X(q; EF) − E_X(0) over all q. The term that attains it shows that Z_X ≥ w_min exp(−m_X/kT), where w_min is the smallest w_X(q). No exponential exceeds exp(−m_X/kT), so Z_X ≤ W exp(−m_X/kT), where W is the sum of all w_X(q). Taking logarithms,

m_X − kT ln W ≤ −kT ln Z_X ≤ m_X − kT ln w_min.   (9)

Both bounds tend to m_X as T → 0, so

Eeff → Eb0 + m_A + m_B − m_AB.   (10)

Each m_X is the lowest of a finite set of straight lines in EF, and the line of charge state q has slope q. Hence the limit is piecewise linear in EF. Between kinks its slope is

q_A + q_B − q_AB,   (11)

with the charges of the stable states. The kinks can lie only where a stable charge state changes. At such a crossing the line with the smaller q is the lower one on the high-EF side. A crossing in A or B therefore reduces the slope of Eeff as EF rises, and a crossing in AB increases it.

Step 6. The cycle for an ion pair

Now let AB⁰ dissociate into A⁺ and B⁻. By (1) the energy needed is

Eb(to A⁺ and B⁻) = E_A(+; EF) + E_B(−; EF) − E_AB(0).

I insert the donor and acceptor forms of (4):

Eb(to A⁺ and B⁻) = [E_A(0) + EF − ε_A(+/0)] + [E_B(0) + ε_B(0/−) − EF] − E_AB(0).

EF cancels, because the reaction conserves charge without the reservoir. What remains is

Eb(to A⁺ and B⁻) = Eb(to A⁰ and B⁰) + ε_B(0/−) − ε_A(+/0).   (12)

The sign can be read from the cycle. I first separate AB⁰ into neutral parts, at cost Eb0. Then I move one electron from the donor level of A to the acceptor level of B, at cost ε_B(0/−) − ε_A(+/0). If A⁺ is to lie below A⁰ and B⁻ below B⁰ at the same EF, then ε_B(0/−) < EF < ε_A(+/0). The second cost is then negative, and AB⁰ is bound less strongly against the ions than against the neutral parts.

Step 7. Illustration: the vacancy-oxygen A centre in silicon

Here A is the vacancy V, B is interstitial oxygen O, and AB is the A centre VO. I take T = 300 K and the band gap 1.12 eV (compiled value, Wing 2021). The level of VO is given as Ec − 0.17 eV, where Ec is the conduction band edge. I assign it to (0/−), which places it at ε_VO = 0.95 eV above Ev.

The rest is a model with assumed parameters:
– O is neutral for every EF in the gap, so Z_O = 1.
– V has the charge states +, 0 and −, with ε_V(+/0) = 0.15 eV and ε_V(0/−) = 0.67 eV above Ev.
– VO has the charge states 0 and −.
– Each charged state has w = 2.
– The neutral binding energy is Eb0 = 1.5 eV.

The partition sums are

Z_V = 1 + w exp{[ε_V(+/0) − EF]/kT} + w exp{[EF − ε_V(0/−)]/kT},
Z_VO = 1 + w exp{[EF − ε_VO]/kT}.

From (11), the low-temperature slope is +1 below ε_V(+/0), 0 from there to ε_V(0/−), −1 from there to ε_VO, and 0 again above ε_VO. I evaluate one Fermi level in each segment. The "limit" is (10), Eeff is (7) at 300 K, and Ktot/K0 is Z_VO/Z_V.

EF = 0.05 eV (V⁺, VO⁰): limit 1.400 eV, Eeff = 1.382 eV, Ktot/K0 = 0.0103
EF = 0.40 eV (V⁰, VO⁰): limit 1.500 eV, Eeff = 1.500 eV, Ktot/K0 = 1.00
EF = 0.80 eV (V⁻, VO⁰): limit 1.370 eV, Eeff = 1.352 eV, Ktot/K0 = 0.00328
EF = 1.05 eV (V⁻, VO⁻): limit 1.220 eV, Eeff = 1.220 eV, Ktot/K0 = 2.00 × 10⁻⁵

In the third line Eeff lies below the limit by about kT ln w = 17.9 meV, which comes from the degeneracy of V⁻. In the fourth line both V and VO are mostly negative, and the factor w cancels between the leading terms of Z_VO and Z_V.

The last plateau also follows from a cycle. Oxygen stays neutral, so (12) does not apply as it stands, but the same use of (4) for VO⁻ → V⁻ + O⁰ gives

Eb(VO⁻ to V⁻ and O⁰) = Eb0 + ε_V(0/−) − ε_VO = 1.220 eV,

which is the limit in the fourth line. EF drops out because the same electron charge sits on both sides of the reaction.

By (6), the ratio of bound to free vacancies is [VO]tot/[V]tot = Ktot [O]tot. At a fixed concentration of unpaired oxygen, raising EF from 0.40 eV to 1.05 eV therefore lowers this ratio by a factor of 5.0 × 10⁴ in the model.